# Deep donors can raise the doping read from high-frequency C-V slopes: test program

```python
"""
Result under test: in a Schottky diode with shallow donors N_D and deep donors
N_T, a fast ac signal combined with a slow dc sweep gives the apparent doping
    N_app = N_D + N_T*(1 - lam/W),    C = eps/W,
whereas a dc sweep that starts from equilibrium and increases the reverse bias
much faster than the traps emit gives N_app = N_D.
W: depletion width; lam: distance from the depletion edge to the place where
the deep level is half ionized; psi: upward band bending in volts;
C: capacitance per area. Internal units: cm, V, s, C, F.
The formulas are tested against finite-difference Poisson solutions that
contain the electron tail and the thermal or time-dependent trap occupation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
eps0 = const.epsilon_0 * 1e-2
temperature = 300.0
vt = const.k * temperature / q
eps_r, eps_optical, mass_ratio = 12.0, 4.0, 0.34
eps = eps_r * eps0
N_D, N_T = 1e17, 5e16
depth, sigma, g = 0.60, 1e-15, 2.0
barrier, film, mobility = 0.90, 400e-7, 10.0
mass = mass_ratio * const.m_e


def band_density(temp):
    return 2 * (2 * np.pi * mass * const.k * temp / const.h**2)**1.5 * 1e-6


def emission_rate(temp):
    speed = np.sqrt(3 * const.k * temp / mass) * 100
    boltzmann = np.exp(-depth * q / (const.k * temp))
    return sigma * speed * band_density(temp) * boltzmann / g


N_c = band_density(temperature)
e_n = emission_rate(temperature)
fermi_depth = vt * np.log(N_c / N_D)
v_bi = barrier - fermi_depth
level_gap = depth - fermi_depth
psi_lam = level_gap + vt * np.log(g)
lam = np.sqrt(2 * eps * (psi_lam - vt) / (q * N_D))


# ---------- numerical side: Poisson equation on a mesh ----------
def capture_ratio(psi):
    """Capture rate divided by emission rate, from detailed balance."""
    return g * np.exp((level_gap - psi) / vt)


def poisson(psi_s, h, guess, frozen=None):
    """Newton solution; frozen = given ionized fraction, else thermal."""
    psi = guess.copy()
    psi[0], psi[-1] = psi_s, 0.0

    def ionized(p):
        return 1 / (1 + capture_ratio(p)) if frozen is None else frozen

    def electrons(p):
        return N_D * np.exp(np.minimum(-p / vt, 200.0))

    def residual(p):
        rho = N_D + N_T * ionized(p) - electrons(p)
        return (p[:-2] - 2 * p[1:-1] + p[2:]) / h**2 - q / eps * rho[1:-1]

    for _ in range(150):
        res = residual(psi)
        slope = electrons(psi) / vt
        if frozen is None:
            frac = ionized(psi)
            slope = slope + N_T * frac * (1 - frac) / vt
        bands = np.full((3, len(psi) - 2), 1 / h**2)
        bands[1] = -2 / h**2 - q / eps * slope[1:-1]
        step = solve_banded((1, 1), bands, -res)
        if np.max(np.abs(step)) < 1e-8:
            psi[1:-1] += step
            return psi
        size, old = 1.0, np.linalg.norm(res)
        while True:
            trial = psi.copy()
            trial[1:-1] += size * step
            if np.linalg.norm(residual(trial)) < old or size < 1e-4:
                break
            size /= 2
        psi = trial
    raise AssertionError("Poisson iteration did not converge")


def field_factor(psi, h):
    """Poole-Frenkel enhancement of emission, one-dimensional estimate."""
    field = np.abs(np.gradient(psi, h))
    return np.exp(np.sqrt(q * field / (np.pi * eps_optical * eps0)) / vt)


def capacitance(psi, h, freq=None, rate=e_n):
    """Small-signal capacitance; freq=None means immobile trap charge."""
    response = N_D * np.exp(-psi / vt) / vt
    if freq is not None:
        r = capture_ratio(psi)
        omega = 2 * np.pi * freq
        response = response + (N_T / vt) * (r / (1 + r)) * rate / (
            rate * (1 + r) + 1j * omega)
    k = q / eps * response
    bands = np.full((3, len(psi) - 2), 1 / h**2, dtype=k.dtype)
    bands[1] = -2 / h**2 - k[1:-1]
    rhs = np.zeros(len(psi) - 2, dtype=k.dtype)
    rhs[0] = -1 / h**2
    u = solve_banded((1, 1), bands, rhs)
    return float(np.real(eps * ((1 - u[0]) / h + k[0] * h / 2)))


def start_guess(h):
    x = np.arange(int(round(film / h)) + 1) * h
    width = np.sqrt(2 * eps * v_bi / (q * N_D))
    return x, v_bi * np.maximum(1 - x / width, 0)**2


def static_sweep(h):
    x, psi = start_guess(h)
    solutions = []
    for i in range(82):
        psi = poisson(v_bi + 0.05 * i, h, psi)
        solutions.append(psi)
    return x, solutions


def apparent(c_first, c_second, dv):
    return 2 * dv / (q * eps * (c_second**-2 - c_first**-2))


def static_reading(solutions, h, i, freq):
    return apparent(capacitance(solutions[i - 1], h, freq),
                    capacitance(solutions[i + 1], h, freq), 0.1)


# ---------- derived side: closed formulas ----------
def width_formula(v_r):
    total = N_D + N_T
    s = 2 * eps * (v_bi + v_r - vt) / q
    return (N_T * lam + np.sqrt(total * s - N_D * N_T * lam**2)) / total


h = 0.2e-7
x, solutions = static_sweep(h)
rows = []
for i in (10, 20, 40, 80):
    v_r = 0.05 * i
    W = width_formula(v_r)
    formula = N_D + N_T * (1 - lam / W)
    c_high = capacitance(solutions[i], h, 1e6)
    c_low = capacitance(solutions[i], h, 0.0)
    high = static_reading(solutions, h, i, 1e6)
    low = static_reading(solutions, h, i, 0.0)
    assert abs(eps / c_high / W - 1) < 3e-3
    low_width = W - lam * N_T / (N_D + N_T)
    assert abs(eps / c_low / low_width - 1) < 5e-3
    assert abs(high / formula - 1) < 3e-3
    assert abs(low / (N_D + N_T) - 1) < 3e-3
    rows.append((v_r, W, c_high, formula, high, low))

# distance from the capacitance edge to the mean trap-charge boundary
psi2 = solutions[40]
ion2 = 1 / (1 + capture_ratio(psi2))
ion_length = h * (np.sum(ion2) - 0.5 * (ion2[0] + ion2[-1]))
lam_numeric = eps / capacitance(psi2, h) - ion_length
assert abs(lam_numeric / lam - 1) < 0.01

# straight line of apparent doping against 1/W, extrapolated to 1/W = 0
inv_a, inv_b = rows[1][2] / eps, rows[3][2] / eps
n_a, n_b = rows[1][4], rows[3][4]
intercept = n_b - inv_b * (n_a - n_b) / (inv_a - inv_b)
assert abs(intercept / (N_D + N_T) - 1) < 0.02

# frequency response at 2 V reverse bias
freqs = (1e-3, 1.0, 1e4, 1e6)
c_freq = [capacitance(psi2, h, f) for f in freqs]
dispersion = c_freq[2] / c_freq[3] - 1
assert abs(dispersion) < 1e-3
assert c_freq[0] > 1.05 * c_freq[3]
enhanced = e_n * field_factor(psi2, h)
c_pf = [capacitance(psi2, h, f, enhanced) for f in (1e4, 1e6)]
pf_dispersion = c_pf[0] / c_pf[1] - 1
assert abs(c_pf[1] / capacitance(psi2, h) - 1) < 1e-3

# mesh convergence of the high-frequency reading at 4 V
_, coarse = static_sweep(2 * h)
mesh_shift = static_reading(coarse, 2 * h, 80, 1e6) / rows[3][4] - 1
assert abs(mesh_shift) < 2e-3


# ---------- dc ramps: local trap kinetics against the moment equation ----------
def ramp_poisson(rate, use_field):
    hr, dv = 0.5e-7, 0.02
    _, psi = start_guess(hr)
    psi = poisson(v_bi, hr, psi)
    ion = 1 / (1 + capture_ratio(psi))
    saved = {}
    for j in range(1, 201):
        middle = psi
        for _ in range(2):
            r = capture_ratio(middle)
            emission = e_n * (field_factor(middle, hr) if use_field else 1.0)
            target = 1 / (1 + r)
            decay = np.exp(-emission * (1 + r) * dv / rate)
            new_ion = target + (ion - target) * decay
            new_psi = poisson(v_bi + dv * j, hr, psi, new_ion)
            middle = 0.5 * (psi + new_psi)
        psi, ion = new_psi, new_ion
        if j in (175, 200):
            saved[j] = capacitance(psi, hr)
    return apparent(saved[175], saved[200], 0.5)


def ramp_moment(rate):
    def width(v, moment):
        s = 2 * eps * (v_bi + v - vt) / q
        return np.sqrt((s - 2 * N_T * moment) / N_D)

    def change(v, m):
        return e_n / rate * ((width(v, m) - lam)**2 / 2 - m)

    first = (width_formula(0.0) - lam)**2 / 2
    sol = solve_ivp(change, (0, 4), [first], t_eval=[3.5, 4.0],
                    rtol=1e-8, atol=1e-18)
    w1, w2 = width(sol.t, sol.y[0])
    return apparent(eps / w1, eps / w2, 0.5)


rates = (0.1, 10.0, 1e3, 1e5)
ramps = []
for rate in rates:
    full, moment = ramp_poisson(rate, False), ramp_moment(rate)
    assert abs(full / moment - 1) < 0.01
    ramps.append((rate, full, moment, ramp_poisson(rate, True)))
slow_limit = apparent(eps / width_formula(3.5), eps / width_formula(4.0), 0.5)
assert abs(ramps[0][1] / slow_limit - 1) < 0.01
assert abs(ramps[-1][1] / N_D - 1) < 0.005

# ---------- size of neglected effects ----------
W4 = rows[3][1]
peak_field = q * (N_D * W4 + N_T * (W4 - lam)) / eps
p4 = solutions[80]
field_numeric = (3 * p4[0] - 4 * p4[1] + p4[2]) / (2 * h)
assert abs(field_numeric / peak_field - 1) < 0.01


def fermi_integral(eta):
    # substitution energy = t^2 removes the square-root end point
    value = quad(lambda t: 2 * t * t / (1 + np.exp(t * t - eta)), 0, 7)[0]
    return 2 / np.sqrt(np.pi) * value


eta = brentq(lambda z: fermi_integral(z) - N_D / N_c, -10, 2)
degeneracy_shift = vt * (eta - np.log(N_D / N_c))
spread = 0.05
nodes, weights = np.polynomial.hermite.hermgauss(9)
lam_nodes = np.sqrt(2 * eps * (psi_lam - vt + np.sqrt(2) * spread * nodes)
                    / (q * N_D))
lam_mean = np.sum(weights * lam_nodes) / np.sqrt(np.pi)
broadening_shift = N_T * (lam - lam_mean) / W4 / rows[3][3]
tunnel_energy = const.hbar / 2 * np.sqrt((N_D + N_T) * 1e6
                                         / (mass * eps * 100))
tunnel_energy_ev = tunnel_energy  # hbar*q/2*sqrt(...) in J, divided by q
image_lowering = np.sqrt(q * peak_field / (4 * np.pi * eps))
W0 = width_formula(0.0)
resistance = (film - W0) / (q * N_D * mobility)
phase = 2 * np.pi * 1e6 * resistance * eps / W0

# ---------- printed results ----------
print(f"temperature {temperature:.0f} K; kT/q {vt*1e3:.2f} mV")
print(f"relative permittivity {eps_r:.0f}; mass ratio {mass_ratio:.2f}")
print(f"shallow N_D {N_D:.2e}, deep N_T {N_T:.2e} cm^-3")
print(f"trap depth {depth:.2f} eV; cross-section {sigma:.1e} cm^2; g {g:.0f}")
print(f"barrier {barrier:.2f} eV; film thickness {film*1e7:.0f} nm")
print(f"band density N_c {N_c:.3e} cm^-3")
print(f"Ec-EF in bulk {fermi_depth:.4f} eV; built-in bending {v_bi:.4f} V")
print(f"band bending at half ionization {psi_lam:.4f} V")
print(f"emission rate {e_n:.3f} 1/s; emission time {1/e_n:.3f} s")
print(f"1 MHz angular frequency / emission rate {2*np.pi*1e6/e_n:.2e}")
print(f"lambda: formula {lam*1e7:.2f} nm, Poisson {lam_numeric*1e7:.2f} nm")
print("Slow dc sweep; densities in 1e17 cm^-3:")
print("V_R(V) W(nm) C_1MHz(nF/cm2) formula Poisson_1MHz Poisson_0Hz")
for v_r, W, c, formula, high, low in rows:
    print(f"{v_r:.1f} {W*1e7:.2f} {c*1e9:.2f} {formula/1e17:.4f} "
          f"{high/1e17:.4f} {low/1e17:.4f}")
print(f"excess of 4 V reading over N_D {100*(rows[3][4]/N_D-1):.1f} %")
print(f"intercept at 1/W=0 from 1 V and 4 V: {intercept:.3e} cm^-3")
print("Capacitance at 2 V reverse bias:")
for f, c in zip(freqs, c_freq):
    print(f"  {f:.0e} Hz: {c*1e9:.3f} nF/cm^2")
print(f"C(10 kHz)/C(1 MHz)-1: {dispersion:.2e}")
print(f"same with field-enhanced emission: {pf_dispersion:.2e}")
print("dc ramp 0 to 4 V, slope from 3.5 to 4 V, in 1e17 cm^-3:")
print("rate(V/s) Poisson moment_equation Poisson_with_field_emission")
for rate, full, moment, with_field in ramps:
    print(f"{rate:.1e} {full/1e17:.4f} {moment/1e17:.4f} "
          f"{with_field/1e17:.4f}")
print(f"slow-sweep formula, same interval {slow_limit/1e17:.4f} 1e17 cm^-3")
print(f"mesh 0.4 nm against 0.2 nm, 4 V reading {100*mesh_shift:.4f} %")
print(f"peak field at 4 V {peak_field/1e6:.3f} MV/cm")
print(f"optical permittivity for field emission {eps_optical:.0f}")
pf_max = field_factor(p4, h).max()
print(f"largest field enhancement of emission at 4 V {pf_max:.2e}")
print(f"Fermi-Dirac shift of bulk Fermi level {degeneracy_shift*1e3:.3f} meV")
print(f"level spread {spread*1e3:.0f} meV: equilibrium reading shift "
      f"{100*broadening_shift:.3f} %")
print(f"one-spread change of emission rate: factor {np.exp(spread/vt):.2f}")
print(f"tunnelling energy E00 {tunnel_energy_ev*1e3:.2f} meV")
print(f"image-force barrier lowering at 4 V {image_lowering*1e3:.1f} meV")
print(f"mobility {mobility:.0f} cm^2/Vs: omega*R*C at 1 MHz {phase:.2e}")
print(f"emission rate at 350 K {emission_rate(350.0):.1f} 1/s")
print("finished without a failed check")
```

Running it gives:

```
temperature 300 K; kT/q 25.85 mV
relative permittivity 12; mass ratio 0.34
shallow N_D 1.00e+17, deep N_T 5.00e+16 cm^-3
trap depth 0.60 eV; cross-section 1.0e-15 cm^2; g 2
barrier 0.90 eV; film thickness 400 nm
band density N_c 4.975e+18 cm^-3
Ec-EF in bulk 0.1010 eV; built-in bending 0.7990 V
band bending at half ionization 0.5169 V
emission rate 4.148 1/s; emission time 0.241 s
1 MHz angular frequency / emission rate 1.51e+06
lambda: formula 80.70 nm, Poisson 80.57 nm
Slow dc sweep; densities in 1e17 cm^-3:
V_R(V) W(nm) C_1MHz(nF/cm2) formula Poisson_1MHz Poisson_0Hz
0.5 125.95 84.39 1.1796 1.1800 1.5000
1.0 146.20 72.70 1.2240 1.2243 1.5000
2.0 178.80 59.44 1.2743 1.2746 1.5000
4.0 228.79 46.45 1.3236 1.3239 1.5000
excess of 4 V reading over N_D 32.4 %
intercept at 1/W=0 from 1 V and 4 V: 1.500e+17 cm^-3
Capacitance at 2 V reverse bias:
  1e-03 Hz: 69.948 nF/cm^2
  1e+00 Hz: 67.041 nF/cm^2
  1e+04 Hz: 59.440 nF/cm^2
  1e+06 Hz: 59.439 nF/cm^2
C(10 kHz)/C(1 MHz)-1: 1.63e-05
same with field-enhanced emission: 2.68e-03
dc ramp 0 to 4 V, slope from 3.5 to 4 V, in 1e17 cm^-3:
rate(V/s) Poisson moment_equation Poisson_with_field_emission
1.0e-01 1.3193 1.3189 1.3194
1.0e+01 1.2506 1.2382 1.3194
1.0e+03 1.0050 1.0041 1.3060
1.0e+05 1.0001 1.0000 1.0416
slow-sweep formula, same interval 1.3192 1e17 cm^-3
mesh 0.4 nm against 0.2 nm, 4 V reading -0.0000 %
peak field at 4 V 0.457 MV/cm
optical permittivity for field emission 4
largest field enhancement of emission at 4 V 2.03e+04
Fermi-Dirac shift of bulk Fermi level 0.184 meV
level spread 50 meV: equilibrium reading shift 0.017 %
one-spread change of emission rate: factor 6.92
tunnelling energy E00 3.56 meV
image-force barrier lowering at 4 V 74.0 meV
mobility 10 cm^2/Vs: omega*R*C at 1 MHz 1.24e-04
emission rate at 350 K 155.5 1/s
finished without a failed check
```
